**Classical capture barrier of two equal-frequency displaced parabolas**

The program tests $E_b=(\Delta E-E_R)^2/(4E_R)$, where $\Delta E$ is the energy between the two minima, $E_R$ the relaxation energy and $E_b$ the crossing energy above the free-carrier minimum. It asserts agreement with numerically located crossings for fifteen parameter pairs and with constrained minimization for two four-mode cases. It also asserts the reverse barrier, the vertical energies, the sensitivities and the classical thermal average at 300 K. For $\Delta E=1.0$ eV and $E_R=0.5$ eV the output gives $E_b=0.125$ eV. A final frequency 10% lower or higher changes this to 0.33 or 0.05 eV at fixed $\Delta E$ and displacement. Overlaps from a diagonalized displaced oscillator with a 40 meV quantum give an apparent barrier of 0.059 eV at 300 K and 0.122 eV at 1300 K. The program asserts that the quantum result approaches the classical one as the quantum shrinks, with a correction close to quadratic. It also asserts the Coulomb enhancement formula at one parameter value by integrating the radial wave equation.

## Numerical check

```python
"""Classical carrier-capture barrier of two equal-frequency displaced parabolas.

Result under test:  E_b = (dE - E_R)^2 / (4 E_R)
  E_i(Q) = dE + k Q^2 / 2      carrier free at the band edge
  E_f(Q) = k (Q - dQ)^2 / 2    carrier captured by the defect
  dE  = difference of the two minima (thermal transition energy)
  E_R = k dQ^2 / 2             relaxation energy
  E_b = lowest crossing energy above the minimum of E_i
Energies in eV, Q in amu^(1/2) angstrom, k = omega^2 in matching units.
The quantum comparison uses thermally weighted oscillator overlaps.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.special import gammaln

KB = const.k / const.e
RYDBERG = const.physical_constants["Rydberg constant times hc in eV"][0]


def free_curve(q, level, k):
    return level + 0.5 * k * q**2


def captured_curve(q, k, shift):
    return 0.5 * k * (q - shift)**2


def crossing(level, k_free, k_capt, shift):
    """Lowest crossing found numerically: returns (Q_c, barrier)."""
    def gap(q):
        return free_curve(q, level, k_free) - captured_curve(q, k_capt, shift)
    grid = shift * np.linspace(-6.013, 6.027, 2001)
    values = gap(grid)
    found = []
    for j in np.where(values[:-1] * values[1:] < 0)[0]:
        q = brentq(gap, grid[j], grid[j + 1], xtol=1e-13)
        found.append((free_curve(q, level, k_free) - level, q))
    barrier, q = min(found)
    return q, barrier


def barrier_formula(level, relax):
    return (level - relax)**2 / (4 * relax)


# ---------- example parameters (rough, round) ----------
level, relax, quantum = 1.0, 0.5, 0.040
T_room, T_growth = 300.0, 1300.0
hole_mass, permittivity = 1.0, 10.0
omega = quantum * const.e / const.hbar
k = omega**2 * const.atomic_mass * 1e-20 / const.e
shift = np.sqrt(2 * relax / k)
huang_rhys = relax / quantum
phonons = int(round(level / quantum))
assert abs(phonons * quantum - level) < 1e-12

# ---------- crossing, barriers and vertical energies ----------
for trial_level in (-0.7, 0.2, 0.5, 1.0, 1.9):
    for trial_relax in (0.3, 0.8, 1.4):
        trial_shift = np.sqrt(2 * trial_relax / k)
        q, numeric = crossing(trial_level, k, k, trial_shift)
        assert abs(numeric - barrier_formula(trial_level, trial_relax)) < 1e-9
        ratio = (trial_relax - trial_level) / (2 * trial_relax)
        assert abs(q / trial_shift - ratio) < 1e-9
        reverse = captured_curve(q, k, trial_shift)
        expected = (trial_level + trial_relax)**2 / (4 * trial_relax)
        assert abs(reverse - expected) < 1e-9
q_cross, barrier = crossing(level, k, k, shift)
reverse_barrier = captured_curve(q_cross, k, shift)
vertical_up = free_curve(shift, level, k) - captured_curve(shift, k, shift)
vertical_down = free_curve(0.0, level, k) - captured_curve(0.0, k, shift)
assert abs(vertical_up - level - relax) < 1e-10
assert abs(vertical_down - level + relax) < 1e-10
assert abs(barrier - vertical_down**2 / (4 * relax)) < 1e-9

# ---------- many coupled modes: constrained minimization ----------
rng = np.random.default_rng(4)
worst_multimode = 0.0
for factor in (0.3, 2.0):
    matrix = rng.normal(size=(4, 4))
    hessian = matrix @ matrix.T + np.eye(4)
    move = rng.normal(size=4)
    move /= np.linalg.norm(move)
    total_relax = 0.5 * move @ hessian @ move
    energy_gap = factor * total_relax

    def elastic(x):
        return 0.5 * x @ hessian @ x

    def seam(x):
        y = x - move
        return energy_gap + elastic(x) - 0.5 * y @ hessian @ y

    best = minimize(elastic, 0.1 * np.ones(4), method="SLSQP",
                    constraints={"type": "eq", "fun": seam},
                    options={"ftol": 1e-13, "maxiter": 500})
    assert abs(seam(best.x)) < 1e-7
    error = abs(best.fun / barrier_formula(energy_gap, total_relax) - 1)
    worst_multimode = max(worst_multimode, error)
assert worst_multimode < 1e-5


# ---------- classical thermal average of the energy-matching delta ----------
def classical_shape(T):
    return np.exp(-barrier / (KB * T)) / np.sqrt(4 * np.pi * relax * KB * T)


q_grid = shift * np.linspace(-2.5, 2.5, 200001)
weight = np.exp(-0.5 * k * q_grid**2 / (KB * T_room))
gap_grid = free_curve(q_grid, level, k) - captured_curve(q_grid, k, shift)
width = 0.0005
delta = np.exp(-0.5 * (gap_grid / width)**2) / (width * np.sqrt(2 * np.pi))
shape_quadrature = np.sum(weight * delta) / np.sum(weight)
# finite width of the narrow Gaussian leaves an error below 1e-4
assert abs(shape_quadrature / classical_shape(T_room) - 1) < 5e-4

# ---------- sensitivities from numerically found crossings ----------
h = 1e-3
slope_level = (crossing(level + h, k, k, shift)[1]
               - crossing(level - h, k, k, shift)[1]) / (2 * h)
k_up, k_down = k * (1 + h / relax), k * (1 - h / relax)
slope_relax = (crossing(level, k_up, k_up, shift)[1]
               - crossing(level, k_down, k_down, shift)[1]) / (2 * h)
slope_freq = (crossing(level, k, k * (1 + h)**2, shift)[1]
              - crossing(level, k, k * (1 - h)**2, shift)[1]) / (2 * h)
assert abs(slope_level - (level - relax) / (2 * relax)) < 1e-5
assert abs(slope_relax - (relax**2 - level**2) / (4 * relax**2)) < 1e-4
assert abs(slope_freq - (level + barrier) * (relax - level) / relax) < 1e-3
soft = crossing(level, k, k * 0.9**2, shift)[1]
stiff = crossing(level, k, k * 1.1**2, shift)[1]
deeper = crossing(level + 0.1, k, k, shift)[1]
shallower = crossing(level - 0.1, k, k, shift)[1]


# ---------- quantum overlaps by diagonalizing the displaced oscillator ----------
def displaced_states(scale, size):
    """Columns: captured-state vibrations in the free-state basis."""
    coupling = np.sqrt(huang_rhys * scale)
    n = np.arange(size)
    values, vectors = eigh_tridiagonal(n + coupling**2,
                                       -coupling * np.sqrt(n[1:]))
    assert np.max(np.abs(values[:phonons * scale + 40]
                         - n[:phonons * scale + 40])) < 1e-7
    return vectors


def quantum_shape(vectors, scale, T):
    """Overlap sum per unit energy; vibrational quantum is quantum/scale."""
    x = quantum / scale / (KB * T)
    m = np.arange(int(40 / x))
    boltzmann = (1 - np.exp(-x)) * np.exp(-x * m)
    overlap = vectors[m, m + phonons * scale]**2
    return np.sum(boltzmann * overlap) * scale / quantum


log_ratio = {}
states = {}
for scale, size in ((1, 500), (2, 500), (4, 800), (8, 1300)):
    states[scale] = displaced_states(scale, size)
    log_ratio[scale] = np.log(quantum_shape(states[scale], scale, T_room)
                              / classical_shape(T_room))
quotient_24 = log_ratio[2] / log_ratio[4]
quotient_48 = log_ratio[4] / log_ratio[8]
assert abs(quotient_48 - 4) < 0.3
assert abs(quotient_48 - 4) < abs(quotient_24 - 4)
zero_T_overlap = states[1][0, phonons]**2
poisson = np.exp(-huang_rhys + phonons * np.log(huang_rhys)
                 - gammaln(phonons + 1))
assert abs(zero_T_overlap / poisson - 1) < 1e-8
cold_fraction = zero_T_overlap / quantum / quantum_shape(states[1], 1, T_room)


def apparent_barrier(shape, T):
    """Arrhenius slope after removal of the classical T^(-1/2) prefactor."""
    beta = 1 / (KB * T)
    step = 0.005 * beta
    logs = []
    for b in (beta + step, beta - step):
        temp = 1 / (KB * b)
        logs.append(np.log(shape(temp) * np.sqrt(temp)))
    return -(logs[0] - logs[1]) / (2 * step)


def full_shape(T):
    return quantum_shape(states[1], 1, T)


apparent_room = apparent_barrier(full_shape, T_room)
apparent_growth = apparent_barrier(full_shape, T_growth)
assert apparent_room < apparent_growth < barrier
ratio_growth = full_shape(T_growth) / classical_shape(T_growth)


# ---------- Coulomb attraction of the hole to the negative acceptor ----------
def contact_enhancement(eta):
    return 2 * np.pi * eta / (1 - np.exp(-2 * np.pi * eta))


eta_test, start, end = 1.5, 1e-6, 400.0
wave = solve_ivp(lambda r, u: [u[1], -(1 + 2 * eta_test / r) * u[0]],
                 (start, end),
                 [start * (1 - eta_test * start), 1 - 2 * eta_test * start],
                 method="DOP853", rtol=1e-10, atol=1e-12)
local_k = np.sqrt(1 + 2 * eta_test / end)
amplitude_sq = wave.y[0, -1]**2 * local_k + wave.y[1, -1]**2 / local_k
assert abs(1 / amplitude_sq / contact_enhancement(eta_test) - 1) < 1e-3
effective_rydberg = RYDBERG * hole_mass / permittivity**2


def mean_enhancement(T):
    # v^2 = kinetic energy / kT
    def integrand(v):
        eta = np.sqrt(effective_rydberg / (KB * T)) / v
        return (4 / np.sqrt(np.pi) * v**2 * np.exp(-v**2)
                * contact_enhancement(eta))
    return quad(integrand, 1e-9, 8.0, epsabs=1e-11, epsrel=1e-10)[0]


coulomb_room = mean_enhancement(T_room)
beta_room = 1 / (KB * T_room)
beta_step = 0.005 * beta_room
coulomb_shift = -(np.log(mean_enhancement(1 / (KB * (beta_room + beta_step))))
                  - np.log(mean_enhancement(1 / (KB * (beta_room - beta_step))))
                  ) / (2 * beta_step)
assert coulomb_room > 1 and coulomb_shift < 0

# ---------- numbers for the text ----------
print(f"Transition energy between minima: {level:.3f} eV")
print(f"Relaxation energy: {relax:.3f} eV")
print(f"Vibrational quantum: {1000 * quantum:.1f} meV")
print(f"Huang-Rhys factor: {huang_rhys:.2f}")
print(f"Transition energy in quanta: {phonons:d}")
print(f"Displacement dQ: {shift:.3f} amu^0.5 angstrom")
print(f"Crossing Q_c: {q_cross:.3f} amu^0.5 angstrom")
print(f"Crossing ratio Q_c/dQ: {q_cross / shift:.3f}")
print(f"Vertical energy upward, captured geometry: {vertical_up:.3f} eV")
print(f"Vertical energy downward, free geometry: {vertical_down:.3f} eV")
print(f"Capture barrier: {barrier:.4f} eV")
print(f"Capture barrier: {barrier / RYDBERG:.5f} Ry")
print(f"Reverse (emission) barrier: {reverse_barrier:.4f} eV")
print(f"Wrong barrier if upward vertical energy is inserted: "
      f"{barrier_formula(vertical_up, relax):.4f} eV")
print(f"Wrong barrier if downward vertical energy is inserted: "
      f"{abs(barrier_formula(vertical_down, relax)):.4f} eV")
print(f"Largest relative error, four-mode minimization: {worst_multimode:.1e}")
for T in (T_room, T_growth):
    print(f"kT at {T:.0f} K: {1000 * KB * T:.2f} meV")
    print(f"Boltzmann factor exp(-E_b/kT) at {T:.0f} K: "
          f"{np.exp(-barrier / (KB * T)):.4f}")
    print(f"Classical shape function at {T:.0f} K: "
          f"{classical_shape(T):.4f} 1/eV")
print(f"Same at 300 K by direct quadrature: {shape_quadrature:.4f} 1/eV")
print(f"Slope of barrier with transition energy: {slope_level:.3f}")
print(f"Slope of barrier with relaxation energy: {slope_relax:.3f}")
print(f"Barrier change per fractional final-frequency change: "
      f"{slope_freq:.3f} eV")
print(f"Barrier, final frequency 10% lower: {soft:.4f} eV")
print(f"Barrier, final frequency 10% higher: {stiff:.4f} eV")
print(f"Barrier, transition energy 0.1 eV larger: {deeper:.4f} eV")
print(f"Barrier, transition energy 0.1 eV smaller: {shallower:.4f} eV")
print(f"Quantum/classical rate ratio at 300 K: {np.exp(log_ratio[1]):.3f}")
print(f"Quantum/classical rate ratio at 1300 K: {ratio_growth:.3f}")
print(f"Apparent quantum barrier at 300 K: {apparent_room:.4f} eV")
print(f"Apparent quantum barrier at 1300 K: {apparent_growth:.4f} eV")
print(f"Zero-temperature rate / 300 K rate, quantum, without Coulomb factor: {cold_fraction:.3f}")
for scale in (1, 2, 4, 8):
    print(f"ln(quantum/classical), 300 K, quantum {1000 * quantum / scale:.0f}"
          f" meV: {log_ratio[scale]:.4f}")
print(f"Fall of that logarithm, 20 to 10 meV: factor {quotient_24:.3f}")
print(f"Fall of that logarithm, 10 to 5 meV: factor {quotient_48:.3f}")
print(f"Hole mass (rough): {hole_mass:.1f} electron masses")
print(f"Relative permittivity (rough): {permittivity:.1f}")
print(f"Effective Rydberg of the hole: {1000 * effective_rydberg:.1f} meV")
print(f"Mean Coulomb enhancement at 300 K, point defect: {coulomb_room:.2f}")
print(f"Coulomb shift of apparent barrier at 300 K: "
      f"{1000 * coulomb_shift:.2f} meV")
print("all tests passed")
```

Running it gives:

```
Transition energy between minima: 1.000 eV
Relaxation energy: 0.500 eV
Vibrational quantum: 40.0 meV
Huang-Rhys factor: 12.50
Transition energy in quanta: 25
Displacement dQ: 1.616 amu^0.5 angstrom
Crossing Q_c: -0.808 amu^0.5 angstrom
Crossing ratio Q_c/dQ: -0.500
Vertical energy upward, captured geometry: 1.500 eV
Vertical energy downward, free geometry: 0.500 eV
Capture barrier: 0.1250 eV
Capture barrier: 0.00919 Ry
Reverse (emission) barrier: 1.1250 eV
Wrong barrier if upward vertical energy is inserted: 0.5000 eV
Wrong barrier if downward vertical energy is inserted: 0.0000 eV
Largest relative error, four-mode minimization: 2.0e-15
kT at 300 K: 25.85 meV
Boltzmann factor exp(-E_b/kT) at 300 K: 0.0079
Classical shape function at 300 K: 0.0197 1/eV
kT at 1300 K: 112.03 meV
Boltzmann factor exp(-E_b/kT) at 1300 K: 0.3276
Classical shape function at 1300 K: 0.3905 1/eV
Same at 300 K by direct quadrature: 0.0197 1/eV
Slope of barrier with transition energy: 0.500
Slope of barrier with relaxation energy: -0.750
Barrier change per fractional final-frequency change: -1.125 eV
Barrier, final frequency 10% lower: 0.3296 eV
Barrier, final frequency 10% higher: 0.0505 eV
Barrier, transition energy 0.1 eV larger: 0.1800 eV
Barrier, transition energy 0.1 eV smaller: 0.0800 eV
Quantum/classical rate ratio at 300 K: 2.720
Quantum/classical rate ratio at 1300 K: 0.999
Apparent quantum barrier at 300 K: 0.0585 eV
Apparent quantum barrier at 1300 K: 0.1224 eV
Zero-temperature rate / 300 K rate, quantum, without Coulomb factor: 0.297
ln(quantum/classical), 300 K, quantum 40 meV: 1.0005
ln(quantum/classical), 300 K, quantum 20 meV: 0.3489
ln(quantum/classical), 300 K, quantum 10 meV: 0.0976
ln(quantum/classical), 300 K, quantum 5 meV: 0.0252
Fall of that logarithm, 20 to 10 meV: factor 3.573
Fall of that logarithm, 10 to 5 meV: factor 3.877
Hole mass (rough): 1.0 electron masses
Relative permittivity (rough): 10.0
Effective Rydberg of the hole: 136.1 meV
Mean Coulomb enhancement at 300 K, point defect: 16.27
Coulomb shift of apparent barrier at 300 K: -12.92 meV
all tests passed
```
